# Oxide traps with equal charge-transition levels can capture at different rates

## The argument under review

The argument concerns two electron traps in the gate oxide of a silicon transistor, and runs as follows.

> Traps A and B have the same thermodynamic charge-transition level, and it coincides with the energy of the channel electrons. Neither capture needs a net supply of energy. The traps differ in reorganisation energy, 1 eV for A and 2 eV for B, but the lattice energy spent on the way is returned once the electron has settled. With equal electronic coupling, A and B must therefore capture equally fast at 300 K.

The premises are consistent, and the statement about the net energy is right. The inference to equal speed needs examination. Does energy that is returned at the end have any influence on how long the process takes to happen?

## What the level specifies

The charge-transition level \(E_T\) is the Fermi level at which the empty and filled trap have equal free energy. For capture from a channel state of energy \(\varepsilon\), define the reaction energy

\[
\Delta E=E_T-\varepsilon .
\]

Spin degeneracy factors are omitted. Let one effective vibration, with coordinate \(q\), mass \(M\) and angular frequency \(\omega\), represent the lattice. Charging the trap moves the equilibrium position by \(\Delta q\) and leaves the frequency unchanged. The vibrational free energies of the two charge states are then equal, so \(\Delta E\) is also the difference between the energy minima.

With \(x=q/\Delta q\) and \(\lambda=\tfrac12M\omega^2\Delta q^2\), the total energies before and after capture are

\[
U_1=\lambda x^2,\qquad U_2=\lambda(x-1)^2+\Delta E .
\]

The reorganisation energy \(\lambda\) is what the lattice releases if the electron is transferred at \(x=0\) and the lattice then relaxes to \(x=1\). The level fixes the relative height of the two minima. It says nothing about their separation \(\Delta q\), which enters through \(\lambda\).

## Where the electron can transfer

The transfer must conserve energy while the lattice is nearly at rest on the electronic time scale. The relevant quantity is the gap

\[
G(x)=U_2-U_1=\lambda(x^2-2x+1)+\Delta E-\lambda x^2
=\lambda+\Delta E-2\lambda x .
\]

It vanishes at \(x^*=(\lambda+\Delta E)/(2\lambda)\). The lattice energy needed to reach that point from the initial minimum is

\[
B=\lambda (x^*)^2=\frac{(\lambda+\Delta E)^2}{4\lambda}.
\]

For \(\Delta E=0\) the crossing lies halfway between the minima, and \(B=\lambda/4\). The barriers are 0.25 eV for A and 0.50 eV for B. This is where the argument fails: the energy is indeed returned, but a thermal fluctuation must first collect it, and the probability of that fluctuation controls the rate.

## From the barrier to a rate

A barrier alone does not settle the prefactor, so the rate is needed in full. Let \(V\) be the electronic coupling, independent of \(x\). During one passage through the crossing, write the gap as \(\alpha t\), with \(\alpha=|dG/dt|\). To first order in \(V\), the amplitude for transfer has magnitude

\[
|a|=\frac V\hbar\left|\int_{-\infty}^{\infty}
e^{i\alpha t^2/(2\hbar)}dt\right|
=\frac V\hbar\sqrt{\frac{2\pi\hbar}{\alpha}},
\]

because \(|\int e^{ibt^2}dt|=\sqrt{\pi/b}\), here with \(b=\alpha/(2\hbar)\). The transfer probability per passage is therefore

\[
P=|a|^2=\frac{2\pi V^2}{\hbar\alpha},\qquad P\ll1 .
\]

If \(v=dx/dt\), then \(\alpha=2\lambda|v|\). In thermal equilibrium the position has the density

\[
\rho(x)=\sqrt{\frac{\lambda}{\pi k_BT}}\;e^{-\lambda x^2/(k_BT)},
\]

where the square root normalises the Gaussian. The number of passages per unit time in a speed interval is \(\rho(x^*)|v|g(v)dv\), where \(g\) is the normalised velocity distribution. Both directions count. If successive passages are incoherent, their probabilities add:

\[
k=\rho(x^*)\int_{-\infty}^{\infty}|v|\,g(v)\,
\frac{2\pi V^2}{2\hbar\lambda|v|}\,dv
=\frac{\pi V^2}{\hbar\lambda}\,\rho(x^*) .
\]

The speed cancels, since a faster lattice crosses more often but spends less time at each crossing. Inserting \(\rho(x^*)\), and using \(\frac{\pi}{\lambda}\sqrt{\lambda/(\pi k_BT)}=2\pi/\sqrt{4\pi\lambda k_BT}\), gives

\[
k=\frac{2\pi}{\hbar}V^2D,\qquad
D=\frac{1}{\sqrt{4\pi\lambda k_BT}}
\exp\!\left[-\frac{(\lambda+\Delta E)^2}{4\lambda k_BT}\right].
\]

Here \(D\) is the thermal probability density, per unit energy, that the gap is zero. This is the Marcus form of the nonradiative multiphonon rate, for weak coupling and a classical lattice.

A channel contains many electron states. With coupling \(V_i\) and occupation \(f_i\) for state \(i\), the capture rate is a sum over \(i\). As an idealisation, evaluate \(D\) at the band edge for all states; \(V^2\) in the formula then stands for \(\sum_i f_iV_i^2\). In a thermally filled band \(D\) is not common to the states, since it grows roughly as \(e^{\varepsilon/2k_BT}\) above the edge. Even a non-degenerate two-dimensional band raises the capture rates by a factor of about two. The factor is nearly the same for both traps, as the estimate of the energy spread below shows.

## The two traps at 300 K

Take \(V=0.01\) meV for both traps, a value chosen to give convenient times. The thermal energy is \(k_BT=0.02585\) eV. The common factor is

\[
\frac{2\pi V^2}{\hbar}
=\frac{2\pi(10^{-5}\ \mathrm{eV})^2}{6.582\times10^{-16}\ \mathrm{eV\,s}}
=9.55\times10^5\ \mathrm{eV\,s^{-1}} .
\]

For A, \(B/k_BT=9.670\), so

\[
D_A=\frac{e^{-9.670}}{\sqrt{4\pi(1)(0.02585)}}\ \mathrm{eV^{-1}}
=1.11\times10^{-4}\ \mathrm{eV^{-1}},
\]

and \(k_A=106\ \mathrm{s^{-1}}\). For B, \(B/k_BT=19.341\), which gives \(D_B=4.94\times10^{-9}\ \mathrm{eV^{-1}}\) and \(k_B^{\rm trap}=4.72\times10^{-3}\ \mathrm{s^{-1}}\). The mean capture times are 9.5 ms and 212 s. Within one second A has almost certainly captured an electron, while B has done so with probability 0.0047.

The ratio does not depend on the chosen coupling, provided it is the same for both traps:

\[
\frac{k_A}{k_B^{\rm trap}}
=\sqrt{\frac{\lambda_B}{\lambda_A}}\;
\exp\!\left[\frac{\lambda_B-\lambda_A}{4k_BT}\right]
=1.414\times1.584\times10^4=2.24\times10^4 .
\]

Nearly all of it comes from the barrier. The square root arises because a larger \(\lambda\) spreads the gap over a wider range of energies. The weak-coupling condition is well satisfied: at the root-mean-square lattice speed for a vibration with \(\hbar\omega=50\) meV, \(P\) is \(5.5\times10^{-8}\) for A and \(3.9\times10^{-8}\) for B.

## What remains equal

The argument under review has a correct counterpart, which concerns equilibrium. For one channel state, emission has reaction energy \(-\Delta E\) and the same coupling and \(\lambda\). The prefactors cancel in the ratio of capture to emission. Since

\[
(\lambda+\Delta E)^2-(\lambda-\Delta E)^2=4\lambda\Delta E,
\]

this ratio is \(e^{-\Delta E/k_BT}\). Capture also needs a filled channel state and emission an empty one, which contributes

\[
\frac{f}{1-f}=e^{-(\varepsilon-E_F)/k_BT}
\]

for Fermi level \(E_F\). With \(\Delta E=E_T-\varepsilon\), the product is \(e^{(E_F-E_T)/k_BT}\). Both \(\varepsilon\) and \(\lambda\) have dropped out. The same factor applies to every channel state, so it also relates the total capture rate \(c\) to the total emission rate \(e\).

The trap occupancy \(p\) obeys

\[
\frac{dp}{dt}=c(1-p)-ep=c-(c+e)p .
\]

Its stationary value and relaxation time are

\[
p_\infty=\frac{c}{c+e}=\frac{1}{1+e^{-(E_F-E_T)/k_BT}},\qquad
\tau=\frac1{c+e}=\frac{p_\infty}{c}.
\]

With \(E_F\) 50 meV above the common trap level, \(p_\infty=0.874\) for both traps. Taking the capture rates above for \(c\), the relaxation times are \(0.874\times9.46\ \mathrm{ms}=8.3\) ms and \(0.874\times212\ \mathrm{s}=185\) s. These values neglect the energy spread of the carriers. With one subband, its edge at the trap level and energy-independent coupling, the spread would shorten both times by a factor of nearly three at the same \(\sum_i f_iV_i^2\). Occupied higher subbands with the same coupling per state would increase this factor further. The traps reach the same occupancy on different time scales. A measurement that waits long enough finds them alike; one that lasts a second does not.

## When a larger reorganisation energy slows capture

The result above is for \(\Delta E=0\). For another common reaction energy, expand the barrier:

\[
B=\frac{\lambda}{4}+\frac{\Delta E}{2}+\frac{\Delta E^2}{4\lambda}.
\]

The middle term cancels between the traps, leaving

\[
B_B-B_A=\frac{\lambda_B-\lambda_A}{4}
\left(1-\frac{\Delta E^2}{\lambda_A\lambda_B}\right).
\]

The trap with larger \(\lambda\) has the higher barrier if \(|\Delta E|<\sqrt{\lambda_A\lambda_B}\), which is 1.41 eV here. Beyond that the order reverses. "Larger reorganisation energy means slower capture" is thus a conditional statement too.

Nor do equal rates imply equal levels. Keep A at \(\Delta E=0\) and lower the level of B until the rates agree at fixed coupling. Equating the two expressions for \(D\) and taking logarithms gives the barrier B must have:

\[
B_B=\frac{\lambda_A}{4}-\frac{k_BT}{2}\ln\frac{\lambda_B}{\lambda_A}
=0.250-0.009=0.241\ \mathrm{eV}.
\]

The root with \(|\Delta E|<\lambda_B\) is

\[
\Delta E=-\lambda_B+2\sqrt{\lambda_BB_B}=-0.611\ \mathrm{eV}.
\]

An oxide field \(F\) that lowers the electron energy towards the gate shifts a trap at depth \(d\) by \(-eFd\). At \(d=1\) nm the required shift takes an extra 6.1 MV/cm, applied to B while A keeps its original alignment.

## Quantum motion of the lattice

A classical lattice must climb to the crossing; a quantum lattice can also tunnel near it. Let \(S=\lambda/(\hbar\omega)\), and let \(n=1/(e^{\hbar\omega/k_BT}-1)\) be the mean vibrational quantum number. At \(\Delta E=0\), energy conservation connects level \(m\) of the initial oscillator to level \(m\) of the displaced one. If \(P_m\) is the thermal weight and \(X=\exp[\sqrt S(a^\dagger-a)]\) is the displacement operator, the required sum is

\[
W=\sum_mP_m|\langle m|X|m\rangle|^2
=\overline{\langle X(t)X^\dagger(0)\rangle},
\]

where the bar averages over one vibration period and so removes the terms that change \(m\). For exponents linear in \(a\) and \(a^\dagger\), a thermal average obeys \(\langle e^Ye^Z\rangle=\exp[\tfrac12\langle Y^2\rangle+\tfrac12\langle Z^2\rangle+\langle YZ\rangle]\). With \(\langle a^\dagger a\rangle=n\) and \(\langle aa^\dagger\rangle=n+1\),

\[
\langle X(t)X^\dagger(0)\rangle=
e^{-S(2n+1)}\exp\!\left[S(n+1)e^{-i\omega t}+Sn\,e^{i\omega t}\right].
\]

Expanding the two exponentials, the time average keeps equal powers of \(e^{-i\omega t}\) and \(e^{i\omega t}\):

\[
W=e^{-S(2n+1)}\sum_{j=0}^{\infty}\frac{[S^2n(n+1)]^j}{(j!)^2}
=e^{-S(2n+1)}I_0\!\left(2S\sqrt{n(n+1)}\right),
\]

with \(I_0\) the modified Bessel function. In a solid the discrete lines are broadened; spreading each over the spacing \(\hbar\omega\) replaces \(D\) by \(W/(\hbar\omega)\).

For a large argument, \(I_0(z)\) grows as \(e^z/\sqrt{2\pi z}\). Using \(2n+1=\coth y\) and \(2\sqrt{n(n+1)}=1/\sinh y\), with \(y=\hbar\omega/(2k_BT)\), the leading exponent is

\[
-S\,\frac{\cosh y-1}{\sinh y}
=-S\tanh\frac{\hbar\omega}{4k_BT}.
\]

For soft vibrations this becomes \(-\lambda/(4k_BT)\), the classical result. In the opposite limit, \(T\to0\), \(n\) vanishes and \(W\to e^{-S}\): the lattice factor stays finite, although the classical one vanishes.

For \(\hbar\omega=50\) meV, \(S\) is 20 for A and 40 for B. At 300 K the quantum rates exceed the classical ones by factors of 2.2 and 4.3. The slower trap gains more because the quantum reduction of the exponent is proportional to \(\lambda\). The ratio falls to \(1.13\times10^4\), about half the classical value. The two gains depend on the assumed broadening: Gaussian lines of width 25 meV give 2.4 and 4.8, and of width 50 meV 3.3 and 6.7. The ratio changes by less than 3%.

## Bearing on real devices

The 50 meV vibration, the 3.1 eV oxide barrier and the tunnelling mass of half the electron mass are rough typical values for Si/SiO\(_2\). The reorganisation energies are model parameters of a plausible size for oxide defects, not properties of a named one. Capture times in real transistors spread over many decades, so milliseconds and minutes are both reasonable, but the absolute times here follow from the chosen coupling. The assumption of equal coupling is easily broken. Under a flat barrier the electron amplitude decays as \(e^{-\kappa d}\), with \(\kappa=6.38\ \mathrm{nm^{-1}}\), and the rate as \(e^{-2\kappa d}\). Trap B would match A if it lay closer to the channel by

\[
\delta d=\frac{\ln(2.24\times10^4)}{2\kappa}
=\frac{10.02}{12.76}\ \mathrm{nm}=0.79\ \mathrm{nm},
\]

with its level still aligned. Differences of this size are possible within a thin oxide, so depth can hide or reverse the effect of \(\lambda\) if the level stays aligned. That condition matters. In an oxide field of 3.9 MV/cm, the value estimated below for one filled subband, moving a given defect 0.79 nm closer to the channel raises its level by 0.31 eV. This slows capture and cancels more than half of the gain on a logarithmic scale. To stay aligned, B would need a level 0.31 eV lower at zero field. Electrons in higher subbands and depletion charge increase the field; the shift is then larger and cancels more of the gain.

The following corrections are smaller on a logarithmic scale. Each changes one assumption in the classical ratio of \(2.24\times10^4\).

- **Energy spread of the carriers.** With the Fermi level 50 meV above the band edge, one subband holds about \(8.5\times10^{12}\ \mathrm{cm^{-2}}\). For energy-independent coupling within this subband the ratio becomes \(2.15\times10^4\). Carriers above the edge have \(\Delta E<0\); the term \(\Delta E/2\) helps both traps equally, while \(\Delta E^2/(4\lambda)\) penalises A slightly more.
- **Unequal stiffness.** Make the final parabola 20% stiffer at fixed \(\Delta q\), with \(\lambda\) still defined by the initial curve. Holding the free-energy level fixed requires lowering the final minimum by 2.4 meV. The ratio rises to \(5.5\times10^4\), because the crossing moves up the initial curve.
- **Temperature.** At 400 K the ratio is \(2.0\times10^3\). Heating helps the trap with the higher barrier more.

The field estimate also has a limit. The extra 6.1 MV/cm adds to the field that already sustains the channel. The electrons of the one subband counted above already require about 3.9 MV/cm. Electrons in higher subbands and the depletion charge of the silicon raise this further, so the total is at least 10 MV/cm, roughly the breakdown field of SiO\(_2\). The estimate therefore shows how large the level shift is, not a safe operating condition. The extra field also lowers the tunnelling barrier between the channel and the trap: relative to a flat barrier, B's rate gains a further factor of about 2 (1.9 from the tunnelling exponent alone). It draws more electrons into the channel as well, which raises the rate again. With both effects, an extra field of about 5 MV/cm would suffice in the one-subband model.

## Recommendation

The claim of equal capture rates should be withdrawn and replaced by one of equal equilibrium occupancy at the same Fermi level and temperature. A claim about speed must also specify the reorganisation energy and the coupling, including the trap depth on which the coupling depends. The parameter values used in the calculations are set in the program.

## Table of computed values

```
temperature = 300 K; kT = 0.02585 eV
coupling, both traps = 0.010 meV
vibration quantum (rough) = 50 meV
TRAP 1: reorganisation energy = 1.0 eV
  lattice shift for mass 28 u = 0.0346 nm
  barrier = 0.250 eV; barrier/kT = 9.670
  thermal gap density = 1.1075e-04 1/eV
  passage probability scale = 5.53e-08
  capture rate = 1.0572e+02 1/s
  mean capture time = 9.4592e-03 s
  capture chance within 1 s = 1.00000
  equilibrium occupancy = 0.8737
  quantum/classical rate = 2.164
TRAP 2: reorganisation energy = 2.0 eV
  lattice shift for mass 28 u = 0.0489 nm
  barrier = 0.500 eV; barrier/kT = 19.341
  thermal gap density = 4.9431e-09 1/eV
  passage probability scale = 3.91e-08
  capture rate = 4.7186e-03 1/s
  mean capture time = 2.1193e+02 s
  capture chance within 1 s = 0.00471
  equilibrium occupancy = 0.8737
  quantum/classical rate = 4.296
rate ratio from prefactor = 1.4142
rate ratio from exponential = 1.5842e+04
total classical rate ratio = 2.2404e+04
ratio with quantum vibrations = 1.1287e+04
Fermi level above band edge and trap = 0.050 eV
channel density, one subband = 8.49e+12 cm^-2
ratio with channel energy spread = 2.1485e+04
final/initial stiffness = 1.20
minimum shift at fixed level = -2.36 meV
ratio with stiffer final state = 5.5155e+04
classical ratio at 400 K = 1.9970e+03
oxide barrier (rough) = 3.1 eV
tunnelling mass (rough) = 0.50 electron masses
amplitude decay constant = 6.378 1/nm
depth difference cancelling ratio = 0.785 nm
slow-trap level shift for equal rates = -0.6114 eV
trap depth = 1.0 nm
extra field for that shift = 6.11 MV/cm
neglected tunnelling gain at that field = 1.92
```
